# Trap Occupancy and the Peak Temperature of Thermally Stimulated Current

A trap depth read from the peak of a thermally stimulated current can be badly wrong if the kinetics are misjudged. Consider a trap 0.20 eV deep whose first-order peak with weak retrapping, for a given heating rate and attempt rate, lies at 84.7 K. With second-order kinetics the same trap can peak at 123 K when it is one per cent full and at 111 K when it is ten per cent full. A first-order peak temperature is nearly proportional to the trap depth, and solving the first-order formula for the depth would turn these readings into about 0.294 and 0.265 eV. The apparent depth would be too large, and it would change with the illumination used to fill the trap.

The displacement of the peak with filling can reveal the kinetics. For a single trap level that is far from full, however, strong retrapping does not by itself produce it. What matters then is whether the lifetime of a free carrier depends on how many carriers remain trapped. The current must also be distinguished from the rate of recombination. A photoconductor with ohmic contacts carries a current proportional to the density of free carriers, and if the lifetime changes during the run, that density peaks at a different temperature from the recombination rate.

Take holes as the carriers. A film contains \(N\) identical traps per unit volume, at energy \(E\) above the valence-band edge, and \(n\) of them hold a hole. The free-hole density is \(p\). Light has filled the traps at low temperature and has left electrons in recombination centres. The positive charge balancing these electrons consists of the trapped holes, the free holes and a fixed background of density \(M\), such as holes in much deeper levels that do not empty during the run. Neutrality then gives \(n+p+M\) centres able to capture a hole. Each recombination removes one such centre and one hole, so \(M\) stays constant.

Let \(s\) be the attempt rate for escape, \(A_t\) the capture coefficient of an empty trap and \(A_r\) that of a recombination centre. With \(x=E/kT\), the rate equations are
\[
\frac{dn}{dt}=-s n e^{-x}+A_t p(N-n),
\]
\[
\frac{dp}{dt}=s n e^{-x}-A_t p(N-n)-A_r p(n+p+M).
\]
Their sum contains neither escape nor retrapping, because these processes only exchange holes between trap and band:
\[
\frac{d(n+p)}{dt}=-A_r p(n+p+M).
\]

Suppose that \(p\ll n\) and that \(p\) adjusts quickly compared with the heating. Then \(dp/dt\) is negligible beside the gain and loss terms, and the second rate equation gives
\[
p\left[A_t(N-n)+A_r(n+M)\right]=s n e^{-x}.
\]
Define \(f=n/N\), \(m=M/N\) and \(r=A_r/A_t\). The bracket equals \(A_tN[1-f+r(f+m)]\), so
\[
p=\frac{s f e^{-x}}{A_t D},\qquad D=1+rm-(1-r)f .
\]
Neglecting \(p\) beside \(n\) in the summed equation gives \(df/dt=-A_r p(f+m)\), and therefore
\[
\frac{df}{dt}=-s r\,\frac{f(f+m)}{D}\,e^{-x}.
\]

The temperature rises at the constant rate \(\beta\), so \(dt=dT/\beta\). For a mobility that does not depend on temperature, the current peaks where \(p\) does. Since \(d(-x)/dT=E/kT^2\) and \(dD/df=-(1-r)\),
\[
\frac{d\ln p}{dT}=\frac{E}{kT^2}+\left[\frac1f+\frac{1-r}{D}\right]\frac{df}{dT}.
\]
The bracket is \([D+(1-r)f]/(fD)=(1+rm)/(fD)\). Inserting \(df/dT\) gives
\[
\frac{d\ln p}{dT}=\frac{E}{kT^2}-\frac{e^{-x}}{\beta}q(f),
\]
\[
q(f)=\frac{s r(f+m)(1+rm)}{D^2}.
\]
The first term is the growth of thermal release, and the second is the loss of signal as the trap empties. The peak lies where they balance. Initial occupancy can move it only through the dependence of \(q\) on \(f\).

The direction of motion follows without solving for \(f\). Compare two runs with the same trap, background and heating rate but different initial occupancies \(f_0\). Both obey the same first-order differential equation, whose solutions cannot cross, so the fuller trap remains fuller at every temperature. If \(q\) increases with \(f\), the fuller run has the smaller value of \(d\ln p/dT\) at every temperature. Suppose the emptier run has a single maximum at \(T_m\). Its slope is zero there and negative above. The slope of the fuller run is then already negative at \(T_m\) and stays negative above it, so its peak must lie below \(T_m\).

To see when \(q\) increases, differentiate its logarithm:
\[
\frac{d\ln q}{df}=\frac{1}{f+m}+\frac{2(1-r)}{D}.
\]
For \(r\le1\) both terms are non-negative and the first is positive, so the peak moves down, though perhaps by very little. For \(r>1\) the second term is negative and can win. With \(r=10\) and \(m=1\), the derivative is \(1/(1+f)-18/(11+9f)\), which is negative for every occupancy. The comparison then reverses. Integration of the full rate equations gives a rise of 0.41 K when \(f_0\) goes from 0.1 to 0.9. Weak retrapping therefore does not by itself guarantee a fixed peak. A fixed peak is assured when the background is also large compared with the density of trapped holes. Otherwise the peak stays nearly in place only if the two terms happen to cancel, as they almost do for \(r=3\), \(m=1\).

The first-order limit arises when \(f\ll m\) and the change of \(D\) with \(f\) is negligible. Then \(D\to1+rm\), and
\[
\frac{df}{dt}=-s_{\rm eff}f e^{-x},\qquad s_{\rm eff}=s\frac{rm}{1+rm}.
\]
The function \(q\) reduces to the constant \(s_{\rm eff}\), and the peak condition is
\[
\frac{\beta E}{kT_m^2}=s_{\rm eff}e^{-E/kT_m}.
\]
The left side falls with temperature and the right side rises, so there is one solution, and \(f_0\) does not appear in it. The equation for \(f\) is linear, so a tenfold filling multiplies the whole curve by ten.

This limit includes weak retrapping, \(rm\gg1\), where \(s_{\rm eff}\to s\). It also includes strong retrapping, \(rm\ll1\), provided that \(f\ll1\) as well. A hole may then return to a trap many times before it recombines, but the chance of recombination per escape is the same whatever the filling. Retrapping slows the emptying and raises the peak temperature without making that temperature depend on \(f_0\). If the traps are nearly full, the scarcity of empty traps changes \(D\) and moves the peak down even at fixed lifetime. That is a saturation effect, distinct from second-order kinetics.

Now let the background vanish, \(m=0\), with \(f\ll1\). Suppose also that retrapping dominates, \(A_t(N-n)\gg A_r n\), which reads \(1-f\gg rf\). To leading order \(D=1\), and
\[
\frac{df}{dT}=-\frac{sr}{\beta}f^2e^{-x}.
\]
One factor \(f\) comes from the supply of holes and the other from the number of recombination centres. Dividing by \(f^2\) and integrating from the starting temperature gives
\[
\frac1f-\frac1{f_0}=\frac{sr}{\beta}\theta(T),\qquad
f=\frac{f_0}{1+a\theta},\qquad a=\frac{s r f_0}{\beta},
\]
where \(\theta\) is the integral of \(e^{-E/kT'}\) over temperature. If the run starts well below the peak, the lower limit may be set to zero, because the exponential is negligible there. The substitution \(T'=T/u\) then yields
\[
\theta=T\int_1^\infty\frac{e^{-xu}}{u^2}\,du=T E_2(x),
\]
with \(E_j(x)=\int_1^\infty e^{-xu}u^{-j}du\).

In this limit \(q=srf\), and the peak condition is \(x/T=a e^{-x}/(1+a\theta)\), since \(E/kT^2=x/T\). Multiplying by \((1+a\theta)T/x\) and collecting the terms in \(a\) gives
\[
aW(T_m)=1,\qquad W=\frac{T}{x}e^{-x}-\theta .
\]
The two parts of \(W\) nearly cancel, so its behaviour is clearer from its derivative. With \(T/x=kT^2/E\),
\[
W'=\frac{2}{x}e^{-x}+e^{-x}-e^{-x}=\frac2xe^{-x}>0.
\]
Integrating from zero temperature, where \(W=0\), and using the same substitution gives
\[
W=\frac{2k}{E}\int_0^T T'e^{-E/kT'}dT'=\frac{2T}{x}E_3(x).
\]
This function rises steadily from zero without bound, so \(aW=1\) has one solution. Increasing \(f_0\) lowers the required value \(W=\beta/(srf_0)\), and the peak moves to lower temperature.

The size of the shift follows from holding \(f_0W(T_m)\) constant:
\[
\frac{dT_m}{d\ln f_0}=-\frac{W}{W'}=-T_me^{x}E_3(x).
\]
Integration by parts gives \(E_j=e^{-x}/x-(j/x)E_{j+1}\). Using it repeatedly for large \(x\),
\[
\frac{dT_m}{d\ln f_0}\simeq-\frac{kT_m^2}{E}\left(1-\frac3x+\frac{12}{x^2}\right).
\]
Physically, a fuller trap is accompanied by more recombination centres. Each freed hole then has a shorter lifetime and a smaller chance of being retrapped before it recombines, so the fractional loss of trapped charge is faster at a given temperature.

The height behaves just as differently. At the peak, \(srf_me^{-x}/\beta=E/kT_m^2\). Substitution into \(p=sf e^{-x}/A_t\) removes both \(s\) and the occupancy:
\[
p_m=\frac{\beta E}{kT_m^2A_r}.
\]
At fixed heating rate, the height changes with filling only through \(T_m\). The occupancy at the peak follows from the same balance and from \(\beta/(srf_0)=W\):
\[
\frac{f_m}{f_0}=\frac{x e^x}{T_m}W=2e^xE_3(x)\simeq\frac2x\left(1-\frac3x\right).
\]
For \(x\) near 20, most of the trapped charge has gone before the current peaks. The current keeps growing because the lifetime \(1/(A_rn)\) lengthens as the trap empties.

The recombination rate has no such help. It is proportional to \(f^2e^{-x}\), whose logarithmic slope is \(x/T-2ae^{-x}/(1+a\theta)\). Its peak therefore satisfies
\[
a\left[\frac{2T}{x}e^{-x}-TE_2(x)\right]=1.
\]
The derivative of the bracket is \((1+4/x)e^{-x}\), which is positive, so this peak is also unique and moves down with filling. Applying this condition to a current would assume a constant lifetime, whereas the second-order law rests on a lifetime that varies as \(1/n\).

For numbers, consider a lightly doped Cu2O film in which holes carry the current. The inputs are \(E=0.20\) eV, \(N=10^{17}\) cm\(^{-3}\), \(\beta=0.10\) K/s, and capture cross-sections of \(10^{-15}\) cm\(^2\) for the trap and \(10^{-16}\) cm\(^2\) for the centre, so \(r=0.10\). These are round model values. A hole mass of 0.6 electron masses gives, at 120 K, a valence-band density \(N_v=2.950\times10^{18}\) cm\(^{-3}\) and a mean thermal speed of \(8.786\times10^6\) cm/s. Cross-section times speed gives \(A_t=8.786\times10^{-9}\) and \(A_r=8.786\times10^{-10}\) cm\(^3\)/s.

Detailed balance fixes the attempt rate. In equilibrium, with the Fermi level \(E_F\) measured upward from the valence band, \(p=N_ve^{-E_F/kT}\) and \(f/(1-f)=e^{(E-E_F)/kT}\) for a degeneracy ratio of one. Equating escape, \(sfe^{-x}\), to capture, \(A_tp(1-f)\), gives
\[
s=A_tN_v=2.59\times10^{10}\ {\rm s^{-1}}.
\]
The value is held constant during heating.

Integrating the full rate equations, without the quasi-steady assumption, from 60 K with \(m=0\) gives current peaks at 123.06, 117.17 and 111.41 K for \(f_0=0.01\), 0.03 and 0.10. The closed formula gives 123.04, 117.10 and 111.19 K. The difference grows with filling, as expected from a formula that drops terms of relative order \(f_0\). At \(f_0=0.90\), outside the dilute regime, the full equations put the peak at 104.75 K. The recombination rate peaks earlier, at 109.94 K for one per cent filling and 99.67 K for ten per cent.

The shift between one and ten per cent is \(-11.65\) K. For the slope law, take the geometric-mean filling, where \(T_m=116.83\) K and \(x=19.87\). Then \(kT_m^2/E=T_m/x=5.88\) K, the correction factor is \(1-0.151+0.030=0.879\), and one decade of filling gives
\[
-2.303\times5.88\times0.879\ {\rm K}=-11.9\ {\rm K}.
\]

While the initial trapped charge grows tenfold, the peak hole density grows only from \(1.74\times10^7\) to \(2.11\times10^7\) cm\(^{-3}\). About 9 and 8 per cent of the initial charge remains at the two peaks.

The first-order controls use the same trap and heating rate. With weak retrapping, \(r=10\) and \(m=10\), the peak is at 84.71 K. It moves by 0.008 K between one and ten per cent filling, and its height grows by a factor of 9.97. With strong retrapping, \(r=0.1\) and \(m=1\), a hole in a nearly empty set of traps is recaptured about \(1/(rm)=10\) times for each recombination. The peak is then at 92.13 K, moves by only \(-0.31\) K and grows by a factor of 9.34. The small departures from strict first-order behaviour reflect the finite values of \(f/m\) and \(f\).

The boundary between the regimes is set by the occupancy near the peak, not at the start, because \(q\) contains \(f+m\). A background of \(m=0.01\) equals the initial occupancy of the one-per-cent run, but it is about ten times the occupancy that this run would have at its second-order peak. It lowers that peak to 108.96 K and reduces the shift for a decade of filling to \(-3.86\) K.

Energy spread can imitate such a shift. If filling starts from the deepest levels, a larger filling adds shallower ones, which empty earlier. For a Gaussian spread with a standard deviation of 10 meV and first-order kinetics, the calculated shift between one and ten per cent is \(-3.91\) K for a sharp filling edge. An edge smeared thermally at 60 K reduces it to about \(-1.8\) K. The time integral of the free-hole density helps to separate the causes. For a constant lifetime \(\tau\), each trapped hole contributes \(\tau\) on average, so
\[
\int p\,dt=\tau Nf_0,
\]
whatever the spread in depth. In the second-order limit, \(df/dt=-A_rpf\), so
\[
\int p\,dt=\frac1{A_r}\ln\frac{f_0}{f_{\rm end}}.
\]
If both runs end at the same temperature, far enough above the peak that \(a\theta\gg1\), then \(f_{\rm end}\simeq\beta/(sr\theta)\) is independent of \(f_0\). A tenfold filling then adds the fixed amount \(\ln10/A_r\), instead of multiplying the integral by ten.

The second-order current peak is broad. For \(a\theta\gg1\), \(d\ln p/dT\simeq x/T-e^{-x}/\theta\), and the expansion \(\theta\simeq(T/x)e^{-x}(1-2/x)\) reduces this to about \(-2/T\). Well above the peak the current thus falls only roughly as \(T^{-2}\). At \(f_0=0.10\) it stays above 90 per cent of its maximum from 104.9 to 122.8 K, a range wider than the shift to be measured.

So weak a fall is easily overcome by a thermally activated mobility, \(\mu\propto e^{-E_\mu/kT}\). Replacing \(E\) by \(E+E_\mu\) in the growth term, while leaving the emptying law unchanged, gives the peak condition \(aW_\mu=1\) with
\[
W_\mu=\frac{kT^2}{E+E_\mu}e^{-x}-\theta,\qquad
W'_\mu=\frac{2kT-E_\mu}{E+E_\mu}e^{-x}.
\]
\(W_\mu\) starts from zero and decreases until \(T=E_\mu/2k\), so in this dilute second-order limit no current peak can occur below that temperature. With \(E_\mu=10\) meV the one-per-cent peak moves from 123.06 to 127.18 K. With 50 meV the bound is 290 K, and the ten-per-cent run shows no peak up to 169 K.

Contacts matter as well. At 5 V across 50 µm, with a mobility of 10 cm\(^2\)/Vs, a free hole crosses the gap in \(5\times10^{-7}\) s, against a recombination lifetime of \(1.2\times10^{-5}\) s at the one-per-cent peak. Ohmic contacts replace each hole that leaves. With blocking contacts, the electrons left in the recombination centres would screen the applied field after only a small fraction of the trapped holes had left, and the current would no longer follow the free-hole density.

Real Cu2O films can have a higher dark hole density than the \(1.5\times10^{13}\) cm\(^{-3}\) at 300 K that follows from the Fermi level of 0.35 eV assumed here. If the Fermi level stays at 0.35 eV on cooling, the dark density at the one-per-cent peak is \(8\times10^{-4}\) of the stimulated one. It overtakes the stimulated density near 153 K and is 17 times larger at 169 K. The \(T^{-2}\) tail, the runs to 169 K and the integral test therefore refer to the current after the dark part is subtracted, or to runs ended below about 145 K. In a film where the level moves towards a shallower acceptor as it cools, the dark density at the peak can be much larger. A Fermi level at 0.25 eV would multiply the dark density by \(e^{x/2}\), about \(10^4\), and bury the peak. The peak current at ten per cent filling, for a film cross-section of \(10^{-4}\) cm\(^2\), is 3.4 pA. Grain boundaries in polycrystalline films can activate the mobility: 10 meV moves the one-per-cent peak by about 4 K, and 50 meV removes the ten-per-cent peak from the calculated range. If \(s\propto T^2\), the capture coefficients vary as \(T^{1/2}\) and the mobility as \(T^{-3/2}\), the shift becomes \(-10.5\) K. A mobility rising instead as \(T^{3/2}\), as in ionised-impurity scattering, puts the two peaks at 128.7 and 117.2 K. With constant \(s\), a mobility rising as \(T^2\) leaves no peak up to 170 K. Poole–Frenkel lowering by 9.1 meV, which applies if the emptied trap attracts holes, moves the ten-per-cent peak of the closed formula by \(-4.8\) K but leaves a shift of \(-11.4\) K. For an isolated centre with unchanged capture the move is an upper estimate, because the barrier is lowered by the full amount only along the field; averaged over directions it is about \(-2\) K. Even that is only a guide. At this field the top of the barrier lies 45 nm from the centre, twice the 21.5 nm spacing of the traps, and an attractive centre would have a cross-section far above the \(10^{-15}\) cm\(^2\) assumed. Ohmic contacts also inject charge. For a film thick compared with the gap \(L\), the injected density is of order \(\varepsilon V/eL^2\), where \(\varepsilon\) is the permittivity of the film, \(V\) the bias and \(e\) the elementary charge. This is 0.8 per cent of the trapped charge at the one-per-cent peak. The cross-section used above corresponds to a film 1 µm thick and 1 cm wide, much thinner than the gap. There the charge is set by the permittivity of the surroundings and is larger by a factor of about 6 for a free-standing film and about 15 on glass, and by more for thinner films. The injected part of the current keeps rising as \(e^{-x}\), while the stimulated current falls only as about \(T^{-2}\). At 5 V this can shift or remove the one-per-cent maximum of such a film, while the ten-per-cent peak is hardly affected. The peak temperatures given here hold for a bias low enough that the current is linear in voltage.

## Values computed for the example and the checks

```
trap depth 0.20 eV, density 1.0e+17 cm^-3, heating 0.10 K/s
cross-sections: trap 1e-15, centre 1e-16 cm^2; r = 0.10
hole mass 0.6 m_e, relative permittivity 7.0
reference temperature 120 K, start 60 K
valence-band density 2.950e+18 cm^-3, thermal speed 8.786e+06 cm/s
capture coefficients A_t 8.786e-09, A_r 8.786e-10 cm^3/s
attempt rate s 2.592e+10 1/s
f0=0.01: current peak 123.06 K (formula 123.04 K)
  rate peak 109.94 K (formula 109.97 K)
  holes at peak 1.743e+07 cm^-3 (formula 1.744e+07 cm^-3)
  fraction of charge left 0.0916, retrap/recombine at start 990
f0=0.03: current peak 117.17 K (formula 117.10 K)
  rate peak 104.88 K (formula 104.99 K)
  holes at peak 1.920e+07 cm^-3 (formula 1.924e+07 cm^-3)
  fraction of charge left 0.0867, retrap/recombine at start 323
f0=0.10: current peak 111.41 K (formula 111.19 K)
  rate peak 99.67 K (formula 100.00 K)
  holes at peak 2.113e+07 cm^-3 (formula 2.128e+07 cm^-3)
  fraction of charge left 0.0793, retrap/recombine at start 90
shift for f0 0.01 to 0.10: -11.65 K (slope law -11.91 K)
  slope law taken at 116.83 K, x = 19.87
f0=0.90, full equations: current peak 104.75 K
first order, weak retrapping (r=10.0, m=10): 84.71 K, formula 84.71 K
  shift 0.01 to 0.10: +0.008 K, height ratio 9.97
first order, strong retrapping (r=0.1, m=1): 92.13 K, formula 92.17 K
  shift 0.01 to 0.10: -0.313 K, height ratio 9.34
exception r=10, m=1: shift for f0 0.1 to 0.9 is +0.41 K
background m=0.01: peaks 108.96, 105.10 K, shift -3.86 K
mobility activated by 10 meV, f0=0.01: peak 127.18 K (formula 127.12 K)
mobility activated by 50 meV: no peak up to 169 K; bound E_mu/2k = 290 K
s~T^2, capture~T^0.5, mobility~T^-1.5: peaks 119.70, 109.18 K, shift -10.51 K
first order, 10 meV Gaussian spread, deep-first filling: shift -3.91 K
bias 5 V over 50 um, field 1000 V/cm, mobility 10 cm2/Vs
film cross-section 1e-04 cm^2, peak current at f0=0.10 3.39 pA
90% of maximum at f0=0.10: 104.9 to 122.8 K
dark Fermi level 0.35 eV: dark holes at 300 K 1.54e+13 cm^-3
  dark/stimulated holes at f0=0.01 peak 8.15e-04
Poole-Frenkel lowering 9.1 meV: peak moves -4.84 K, shift then -11.36 K
free-hole transit 5.00e-07 s, lifetime at f0=0.01 peak 1.24e-05 s, retrapping time 1.14e-09 s
contact-injected/trapped holes at f0=0.01 peak 8.45e-03
trap spacing 21.5 nm, decay length 0.563 nm, tunnelling exponent 76
band filling p/Nv at f0=0.10 peak 7.2e-12
```
